# Magnetophonon Oscillations from Coinciding Landau-Level Edges: a numerical check

```python
"""
Magnetophonon resonance of a non-degenerate electron gas (B along z).
Result under test:
    rho_xx = B/(n_e e) * r0 * S,   r0 = alpha N0 eta^(3/2) / sqrt(pi),
where S diverges as -ln|omega_LO - M omega_c| with coefficient 1, M = 1, 2, ...
Symbols: eta = hbar omega_LO/kT, beta = hbar omega_c/kT, N0 = phonon number,
alpha = Froehlich constant, l = magnetic length,
t = l^2 q_perp^2/2, b = l^2 q_z^2/2 (q = phonon wave vector),
spread = Gaussian standard deviation of the energy balance / (hbar omega_c).
The Gaussian average holds the thermal factor exp(Delta/2kT) at the nominal
detuning Delta = hbar (omega_LO - M omega_c). The sign of the small shift of the
M = 1 maximum depends on this choice: averaging the factor too puts the maximum
above the resonance field instead of below it.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import ive, k0, k1

STEP = 0.12  # step of the logarithmic grids


@lru_cache(maxsize=4)
def polar_weights(beta, m_max):
    """Thermally summed Froehlich weight R_M(b), for M = 0..m_max."""
    t = np.exp(np.arange(-30, np.log(45 / np.tanh(beta / 4)), STEP))
    b = np.exp(np.arange(-45, np.log(170 / beta), STEP))
    m = np.arange(m_max + 1)[:, None]
    kernel = np.exp(-t * np.tanh(beta / 4)) * ive(m, t / np.sinh(beta / 2))
    return b, (kernel * t * STEP) @ (t[:, None] / (t[:, None] + b))


def level_sum(beta, eta, spread=0.0, shift=0.0):
    """Dimensionless sum S; shift displaces only the energy balance."""
    m_max = int((eta + 30) / beta) + 2
    b, weights = polar_weights(beta, m_max)
    m = np.arange(-m_max, m_max + 1)
    detuning2 = ((eta / beta + shift - m) ** 2)[:, None]
    width = 1 + beta * spread**2 / (2 * b)
    factor = np.exp(-beta / 4 * (b + detuning2 / (b * width))) / np.sqrt(width)
    return np.exp(eta / 2) * 0.5 * STEP * np.sum(factor * weights[np.abs(m)])


def classical_sum(beta, eta):
    return 4 * eta / (3 * beta) * np.exp(eta / 2) * k1(eta / 2)


def ratio_prefactor(alpha, eta):
    return alpha / np.expm1(eta) * eta**1.5 / np.sqrt(np.pi)


def gauss_nodes(count, upper):
    x, w = np.polynomial.legendre.leggauss(count)
    return upper * (x + 1) / 2, upper * w / 2


# --- product of two inverse-square-root densities of states (kT = 1) ---
for gap in (0.5, -0.5, 0.02):
    low = max(0.0, -gap)

    def dos_product(x):
        return np.exp(-x) / np.sqrt(x * (x + gap))

    direct = quad(dos_product, low, low + 1, limit=200)[0]
    direct += quad(dos_product, low + 1, np.inf)[0]
    closed = np.exp(gap / 2) * k0(abs(gap) / 2)
    assert abs(direct / closed - 1) < 1e-6
pair_direct, pair_log = direct, np.log(4 / gap) - np.euler_gamma
assert abs(pair_direct - pair_log) < 0.1

# --- full double sum over Landau levels from numerical matrix elements ---
beta_t, eta_t = 1.2, 1.2 * 2.3
size, n_low, n_high = 300, 16, 32
x_eig, x_vec = eigh_tridiagonal(np.zeros(size), np.sqrt(np.arange(1.0, size)))
root_t, w_root = gauss_nodes(200, 14.0)
t_nodes, t_weights = root_t**2, 2 * root_t * w_root
overlap2 = np.array([
    np.abs((x_vec[:n_low] * np.exp(1j * r * x_eig)) @ x_vec[:n_high].T) ** 2
    for r in root_t])
population = (1 - np.exp(-beta_t)) * np.exp(-beta_t * np.arange(n_low))

levels = np.arange(n_low)
thermal = overlap2[:, levels, levels + 2] @ population
bessel = (np.exp(beta_t) * np.exp(-t_nodes * np.tanh(beta_t / 4))
          * ive(2, t_nodes / np.sinh(beta_t / 2)))
assert np.max(np.abs(thermal - bessel)) < 1e-7

v, w_v = gauss_nodes(80, 6.0)
sum_direct = 0.0
for n in range(n_low):
    for n_final in range(n_high):
        gap = eta_t - (n_final - n) * beta_t
        upper = np.sqrt(v**2 + abs(gap))
        form = 0.0
        for sign in (1, -1):
            b_val = (upper + sign * v) ** 2 / beta_t
            screen = t_nodes / (t_nodes + b_val[:, None])
            form = form + 0.5 * screen @ (t_weights * overlap2[:, n, n_final])
        boltz = np.exp(-v**2 - max(0.0, -gap))
        sum_direct += population[n] * np.sum(w_v * 2 * boltz / upper * form)
sum_fast = level_sum(beta_t, eta_t)
assert abs(sum_direct / sum_fast - 1) < 1e-6

# --- logarithm with coefficient one, on both sides of each resonance ---
log_steps = []
for order in (1, 2, 3):
    for side in (1, -1):
        near = level_sum(beta_t, (order + side * 1e-5) * beta_t)
        far = level_sum(beta_t, (order + side * 1e-4) * beta_t)
        log_steps.append(near - far)
assert np.max(np.abs(np.array(log_steps) - np.log(10))) < 2e-3

# --- prefactor: friction on a drifting Maxwell gas (hbar = m = kT = 1) ---
alpha_t, drift = 0.07, 1e-3
number = 1 / np.expm1(eta_t)
coupling = 4 * np.pi * alpha_t * eta_t**2 / np.sqrt(2 * eta_t)
q, w_q = gauss_nodes(400, 25.0)
mu, w_mu = np.polynomial.legendre.leggauss(20)


def maxwell(speed):
    return np.exp(-speed**2 / 2) / np.sqrt(2 * np.pi)


qq = q[:, None]
gain = number * maxwell(eta_t / qq - qq / 2 - drift * mu)
loss = (number + 1) * maxwell(eta_t / qq + qq / 2 - drift * mu)
force = coupling / (2 * np.pi) * (w_q @ ((gain - loss) @ (w_mu * mu)))
friction = -force / drift
friction_formula = ratio_prefactor(alpha_t, eta_t) * classical_sum(1.0, eta_t)
assert abs(friction / friction_formula - 1) < 1e-5

# --- weak field: classical value plus periodic logarithm, then damping ---
eta_w, spread_w = 2.7, 0.1
residual, residual_damped = [], []
r = np.arange(1, 30)
for phase in (0.05, 0.25, 0.5, 0.8):
    ratio = 34 + phase
    beta_w = eta_w / ratio
    base = classical_sum(beta_w, eta_w)
    wave = -np.log(abs(2 * np.sin(np.pi * ratio)))
    damped = np.sum(np.exp(-2 * (np.pi * r * spread_w) ** 2)
                    * np.cos(2 * np.pi * r * ratio) / r)
    residual.append(level_sum(beta_w, eta_w) - base - wave)
    residual_damped.append(level_sum(beta_w, eta_w, spread_w) - base - damped)
assert max(np.abs(residual)) / base < 3e-3
assert np.ptp(residual) < 0.03 and np.ptp(residual_damped) < 0.03

# --- closed Gaussian average against quadrature, exactly on resonance ---
w, w_w = gauss_nodes(40, 2.0)
eta_g = 2 * beta_t
average = 0.0
for wi, weight in zip(w, w_w):
    for side in (1, -1):
        z = side * wi**3
        value = level_sum(beta_t, eta_g, shift=0.05 * z)
        average += weight * 3 * wi**2 * maxwell(z) * value
assert abs(average / level_sum(beta_t, eta_g, 0.05) - 1) < 1e-4

# --- worked example ---
mass_ratio, phonon_mev, alpha, temp, density = 0.07, 35.0, 0.07, 150.0, 1e21
mass = mass_ratio * const.m_e
mev = 1e-3 * const.e
kt_mev = const.k * temp / mev
eta = phonon_mev / kt_mev
r0 = ratio_prefactor(alpha, eta)
cyclotron_mev = const.hbar * const.e / mass / mev  # per tesla
b_first = phonon_mev / cyclotron_mev


def example_sum(field, s_mev):
    energy = cyclotron_mev * field
    return level_sum(energy / kt_mev, eta, s_mev / energy)


def resistivity(field, s_mev=1.0):
    return field / (density * const.e) * r0 * example_sum(field, s_mev)


def find_peak(order, s_mev):
    ends = (b_first / (order + 0.25), b_first / (order - 0.25))
    found = minimize_scalar(lambda f: -resistivity(f, s_mev), bounds=ends,
                            method="bounded", options={"xatol": 1e-4})
    assert -found.fun > max(resistivity(f, s_mev) for f in ends)
    return found.x, -found.fun


rho_classical = (b_first / (density * const.e) * r0
                 * classical_sum(phonon_mev / kt_mev, eta))
length2 = const.hbar / (const.e * b_first)
thermal_length = const.h / np.sqrt(2 * np.pi * mass * const.k * temp)
occupation = (density * np.pi * length2 * thermal_length
              * (1 - np.exp(-eta)))
assert occupation < 0.05

print(f"pair integral at gap 0.02 kT: {pair_direct:.4f}")
print(f"its logarithmic limit: {pair_log:.4f}")
print(f"test case: beta = {beta_t:.2f}, eta = {eta_t:.2f}")
print(f"S, direct double sum: {sum_direct:.7f}")
print(f"S, fast formula: {sum_fast:.7f}")
print(f"growth of S for 10x smaller detuning, smallest: {min(log_steps):.5f}")
print(f"growth of S for 10x smaller detuning, largest: {max(log_steps):.5f}")
print(f"ln 10: {np.log(10):.5f}")
print(f"friction rate, drifting gas (kT/hbar): {friction:.6f}")
print(f"friction rate, formula (kT/hbar): {friction_formula:.6f}")
print(f"weak field: largest residual of S: {max(np.abs(residual)):.4f}")
print(f"weak field: classical S near there: {base:.2f}")
print(f"mass: {mass_ratio:.2f} m_e")
print(f"phonon energy: {phonon_mev:.1f} meV")
print(f"Froehlich constant: {alpha:.2f}")
print(f"temperature: {temp:.0f} K")
print(f"electron density: {density:.1e} m^-3")
print(f"kT: {kt_mev:.3f} meV")
print(f"eta: {eta:.4f}")
print(f"phonon number N0: {1 / np.expm1(eta):.5f}")
print(f"r0: {r0:.5f}")
print(f"cyclotron energy per tesla: {cyclotron_mev:.4f} meV/T")
print(f"occupation of lowest state at M=1: {occupation:.5f}")
print(f"classical saturated rho_xx: {rho_classical:.5f} ohm m")
print("energy spread s: 1.0 meV unless stated")
for order in (1, 2, 3, 4):
    b_res = b_first / order
    b_peak, rho_peak = find_peak(order, 1.0)
    assert abs(b_peak / b_res - 1) < 0.015
    hall_ratio = r0 * example_sum(b_peak, 1.0)
    assert hall_ratio < 0.2
    b_mid = b_first / (order + 0.5)
    print(f"M={order}: resonance field {b_res:.3f} T, maximum {b_peak:.3f} T")
    print(f"M={order}: rho_xx at maximum {rho_peak:.5f} ohm m")
    print(f"M={order}: rho_xx/rho_xy at maximum {hall_ratio:.4f}")
    print(f"omega_LO/omega_c={order + 0.5}: B = {b_mid:.3f} T, "
          f"rho_xx = {resistivity(b_mid):.5f} ohm m")

shift_wide = find_peak(1, 1.0)[0] - b_first
shift_narrow = find_peak(1, 0.5)[0] - b_first
assert abs(shift_narrow) < abs(shift_wide)
s_wide, s_narrow = example_sum(b_first, 1.0), example_sum(b_first, 0.5)
assert abs(s_narrow - s_wide - np.log(2)) < 0.02
print(f"M=1 shift of maximum, s=1.0 meV: {shift_wide:.4f} T")
print(f"M=1 shift of maximum, s=0.5 meV: {shift_narrow:.4f} T")
print(f"S at M=1 resonance, s=1.0 meV: {s_wide:.4f}")
print(f"S at M=1 resonance, s=0.5 meV: {s_narrow:.4f}")
print("all assertions hold")
```

Printed output:

```
pair integral at gap 0.02 kT: 4.7687
its logarithmic limit: 4.7211
test case: beta = 1.20, eta = 2.76
S, direct double sum: 3.7011862
S, fast formula: 3.7011863
growth of S for 10x smaller detuning, smallest: 2.30209
growth of S for 10x smaller detuning, largest: 2.30308
ln 10: 2.30259
friction rate, drifting gas (kT/hbar): 0.059146
friction rate, formula (kT/hbar): 0.059145
weak field: largest residual of S: 0.0110
weak field: classical S near there: 61.85
mass: 0.07 m_e
phonon energy: 35.0 meV
Froehlich constant: 0.07
temperature: 150 K
electron density: 1.0e+21 m^-3
kT: 12.926 meV
eta: 2.7077
phonon number N0: 0.07145
r0: 0.01257
cyclotron energy per tesla: 1.6538 meV/T
occupation of lowest state at M=1: 0.00210
classical saturated rho_xx: 0.00295 ohm m
energy spread s: 1.0 meV unless stated
M=1: resonance field 21.163 T, maximum 21.148 T
M=1: rho_xx at maximum 0.00695 ohm m
M=1: rho_xx/rho_xy at maximum 0.0527
omega_LO/omega_c=1.5: B = 14.109 T, rho_xx = 0.00235 ohm m
M=2: resonance field 10.582 T, maximum 10.575 T
M=2: rho_xx at maximum 0.00438 ohm m
M=2: rho_xx/rho_xy at maximum 0.0663
omega_LO/omega_c=2.5: B = 8.465 T, rho_xx = 0.00256 ohm m
M=3: resonance field 7.054 T, maximum 7.050 T
M=3: rho_xx at maximum 0.00367 ohm m
M=3: rho_xx/rho_xy at maximum 0.0835
omega_LO/omega_c=3.5: B = 6.047 T, rho_xx = 0.00267 ohm m
M=4: resonance field 5.291 T, maximum 5.288 T
M=4: rho_xx at maximum 0.00337 ohm m
M=4: rho_xx/rho_xy at maximum 0.1022
omega_LO/omega_c=4.5: B = 4.703 T, rho_xx = 0.00274 ohm m
M=1 shift of maximum, s=1.0 meV: -0.0152 T
M=1 shift of maximum, s=0.5 meV: -0.0048 T
S at M=1 resonance, s=1.0 meV: 4.1848
S at M=1 resonance, s=0.5 meV: 4.8750
all assertions hold
```
